# Temperature rise added by a thin film under a three-omega heater: a program that tests the result

```python
"""Three-omega heater on a thin film: test of dT = P*d/(kappa*w).

P      mean heater power per length (W/m); its 2*omega amplitude is equal to it
d, w   film thickness and full heater width (m); b = w/2
kappa  thermal conductivity (W/m/K); C heat capacity per volume (J/m^3/K)
W2     angular frequency of the heating, twice that of the current (rad/s)
Z      surface temperature per unit heat flux at wavenumber k (m^2 K/W)
The simple formula is compared with the full layered heat-flow solution
for uniform heat flux under the heater, which is itself checked against
finite-volume solutions of the heat equation.
"""
import numpy as np
from scipy import sparse
from scipy.sparse.linalg import spsolve
from scipy.special import zeta
from scipy.constants import epsilon_0

# Quadrature nodes in u = k*b: graded near zero, then one panel per half turn
edges = np.concatenate(([0, .003, .01, .03, .1, .3, 1.0],
                        np.pi * np.arange(1, 20001)))
gx, gw = np.polynomial.legendre.leggauss(12)
half = np.diff(edges) / 2
U = ((edges[:-1] + half)[:, None] + half[:, None] * gx).ravel()
WT = (half[:, None] * gw).ravel() * (np.sin(U) / U) ** 2


def impedance(k, W2, layers, z_bottom):
    """Z of a stack; layers = [(kappa, C, thickness), ...] from the top."""
    z = z_bottom
    for kap, cap, t in reversed(layers):
        g = np.sqrt(k**2 + 1j * W2 * cap / kap)
        zl, th = 1 / (kap * g), np.tanh(g * t)
        z = zl * (z + zl * th) / (zl + z * th)
    return z


def mean_rise(P, b, W2, layers, substrate=None):
    """Width-averaged rise; substrate = (kappa, C), None = perfect sink."""
    k = U / b
    zb = 0.0 * k
    if substrate is not None:
        ks, cs = substrate
        zb = 1 / (ks * np.sqrt(k**2 + 1j * W2 * cs / ks))
    return P / (np.pi * b) * np.sum(WT * impedance(k, W2, layers, zb))


# Test: impedance rule against a finite-volume solution, two unlike layers
test_layers = [(1.0, 2.0, 0.7), (3.0, 1.0, 0.5)]
kt, Wt, n = 1.3, 2.0, 200
h = np.repeat([t / n for _, _, t in test_layers], n)
kap = np.repeat([a for a, _, _ in test_layers], n)
cap = np.repeat([c for _, c, _ in test_layers], n)
A = np.diag((kap * kt**2 + 1j * Wt * cap) * h)
for i in range(2 * n - 1):
    g = 1 / (h[i] / (2 * kap[i]) + h[i + 1] / (2 * kap[i + 1]))
    A[i, i] += g
    A[i + 1, i + 1] += g
    A[i, i + 1] -= g
    A[i + 1, i] -= g
A[-1, -1] += 2 * kap[-1] / h[-1]
rhs = np.zeros(2 * n, complex)
rhs[0] = 1
z_fv = np.linalg.solve(A, rhs)[0] + h[0] / (2 * kap[0])
z_rule = impedance(kt, Wt, test_layers, 0.0)
assert abs(z_fv / z_rule - 1) < 1e-4  # second-order grid error

# Test: edge spreading in two dimensions, film of unit thickness on a sink
edge_coef = 14 * zeta(3) / np.pi**3
m, b_test = 40, 2.5
nx, nheat = int((b_test + 5) * m), int(b_test * m)


def chain(size):
    main = np.full(size, 2.0)
    main[0] = main[-1] = 1.0
    off = -np.ones(size - 1)
    return sparse.diags([off, main, off], [-1, 0, 1]).tolil()


Lx, Ly = chain(nx), chain(m)
Ly[m - 1, m - 1] += 2.0  # bottom face held at zero temperature
A2 = (sparse.kron(Lx, sparse.identity(m))
      + sparse.kron(sparse.identity(nx), Ly)).tocsc()
src = np.zeros((nx, m))
src[:nheat, 0] = 1 / m
T2 = spsolve(A2, src.ravel()).reshape(nx, m)
rise_fv = T2[:nheat, 0].mean() + 0.5 / m
rise_int = mean_rise(2 * b_test, b_test, 0.0, [(1.0, 1.0, 1.0)]).real
rise_law = 1 - edge_coef / (2 * b_test)
assert abs(rise_fv - rise_int) < 2e-3  # grid error at the heater edge
assert abs(rise_law - rise_int) < 2e-4  # exponentially small remainder

# Worked example: given numbers, then rough typical material values
P, d, w, kf = 10.0, 100e-9, 20e-6, 1.4
b = w / 2
Cf, ks, Cs = 2.7e6, 140.0, 1.65e6
freq = 1000.0
W2 = 2 * 2 * np.pi * freq
q = P / w
dT = q * d / kf
sub = (ks, Cs)
film = (kf, Cf, d)

T_sub = mean_rise(P, b, W2, [], sub)
T_tot = mean_rise(P, b, W2, [film], sub)
full = T_tot - T_sub
assert abs(full / dT - 1) < 0.01

# Causes of the small deficit: edge spreading, then heat storage
edge = edge_coef * d / w
sink_deficit = 1 - mean_rise(P, b, 0.0, [film]).real / dT
assert abs(sink_deficit / edge - 1) < 1e-3
no_store = mean_rise(P, b, W2, [(kf, 0.0, d)], sub) - T_sub
no_store_deficit = 1 - no_store.real / dT
assert abs(no_store_deficit - edge) < 5e-4
narrow_w = 1e-6
narrow = 1 - mean_rise(P, narrow_w / 2, 0.0, [film]).real / (
    P * d / (kf * narrow_w))

# Insulator between heater and film, present in both samples
ki, Ci, di, eps_r = 1.3, 1.6e6, 50e-9, 3.9
ins = (ki, Ci, di)
capped = (mean_rise(P, b, W2, [ins, film], sub)
          - mean_rise(P, b, W2, [ins], sub))
assert abs(capped / dT - 1) < 0.015

# Electrical signal from the sampled current, power and resistance
length, R0, alpha = 1e-3, 20.0, 3e-3
I0 = np.sqrt(2 * P * length / R0)
V0 = I0 * R0
phase = 2 * np.pi * np.arange(64) / 64
current = I0 * np.cos(phase)
line_power = current**2 * R0 / length
T_time = line_power / w * d / kf
volt = current * R0 * (1 + alpha * T_time)
T_2w = 2 * abs(np.fft.fft(T_time)[2]) / 64
V_3w = 2 * abs(np.fft.fft(volt)[3]) / 64
assert abs(line_power.mean() / P - 1) < 1e-12
assert abs(T_2w / dT - 1) < 1e-10
assert abs(V_3w / (0.5 * V0 * alpha * dT) - 1) < 1e-8

# Other neglected effects
Rb = 1e-8
dT_b = q * Rb
k_app = d / (d / kf + Rb)
Ch, th = 2.5e6, 100e-9
metal_share = W2 * Ch * th * abs(T_tot) / q
C_leak = eps_r * epsilon_0 * w * length / di
Z_leak = 1 / (2 * np.pi * freq * C_leak)
depth = np.sqrt(ks / (Cs * W2))

print(f"power per length, mean: {P:.1f} W/m")
print(f"film thickness: {d*1e9:.0f} nm")
print(f"heater full width: {w*1e6:.0f} um")
print(f"film conductivity: {kf:.2f} W/(m K)")
print(f"heat flux under heater: {q:.3e} W/m^2")
print(f"film resistance times area: {d/kf:.3e} m^2 K/W")
print(f"temperature gradient in film: {q/kf:.3e} K/m")
print(f"ADDED RISE, simple formula: {dT:.5f} K")
print(f"added rise in millikelvin: {dT*1e3:.2f} mK")
print(f"rise if 10 W/m were peak power: {dT/2:.5f} K")
print(f"current frequency: {freq:.0f} Hz")
print(f"film heat capacity (rough): {Cf:.2e} J/(m^3 K)")
print(f"silicon conductivity (rough): {ks:.0f} W/(m K)")
print(f"silicon heat capacity (rough): {Cs:.2e} J/(m^3 K)")
print(f"heat penetration depth in Si: {depth*1e6:.1f} um")
print(f"substrate rise, in phase: {T_sub.real:.5f} K")
print(f"substrate rise, out of phase: {T_sub.imag:.5f} K")
print(f"total rise with film, in phase: {T_tot.real:.5f} K")
print(f"film share of in-phase total: {100*full.real/T_tot.real:.1f} %")
print(f"added rise, full solution: {full.real:.5f} K")
print(f"full solution below simple by: {100*(1-full.real/dT):.3f} %")
print(f"out-of-phase part of added rise: {100*full.imag/dT:.3f} %")
print(f"edge coefficient 14 zeta(3)/pi^3: {edge_coef:.4f}")
print(f"edge deficit, closed form: {100*edge:.3f} %")
print(f"edge deficit, integral on sink: {100*sink_deficit:.3f} %")
print(f"deficit, no film heat storage: {100*no_store_deficit:.3f} %")
print(f"edge deficit, 1 um heater, uniform flux: {100*narrow:.2f} %")
print(f"2D test d/w=0.2, finite volume: {rise_fv:.4f} of simple")
print(f"2D test d/w=0.2, integral: {rise_int:.4f} of simple")
print(f"2D test d/w=0.2, edge law: {rise_law:.4f} of simple")
print(f"insulator thickness: {di*1e9:.0f} nm")
print(f"insulator conductivity (rough): {ki:.2f} W/(m K)")
print(f"insulator heat capacity (rough): {Ci:.2e} J/(m^3 K)")
print(f"insulator relative permittivity: {eps_r:.1f}")
print(f"added rise with insulator: {capped.real:.5f} K")
print(f"that is below simple by: {100*(1-capped.real/dT):.3f} %")
print(f"extra boundary resistance (rough): {Rb:.1e} m^2 K/W")
print(f"extra rise from boundary: {dT_b:.5f} K")
print(f"boundary rise over film rise: {100*dT_b/dT:.1f} %")
print(f"film plus boundary rise: {dT+dT_b:.5f} K")
print(f"apparent conductivity: {k_app:.3f} W/(m K)")
print(f"metal thickness: {th*1e9:.0f} nm")
print(f"metal heat capacity (rough): {Ch:.2e} J/(m^3 K)")
print(f"flux share stored in metal: {100*metal_share:.3f} %")
print(f"heater length: {length*1e3:.1f} mm")
print(f"heater resistance: {R0:.1f} ohm")
print(f"resistance coefficient (rough): {alpha:.4f} 1/K")
print(f"current amplitude: {I0*1e3:.2f} mA")
print(f"voltage amplitude: {V0:.4f} V")
print(f"added third-harmonic voltage: {V_3w*1e6:.2f} uV")
print(f"heater-film capacitance: {C_leak*1e12:.2f} pF")
print(f"its impedance at 1 kHz: {Z_leak/1e6:.2f} Mohm")
print("OK")
```

Output:

```
power per length, mean: 10.0 W/m
film thickness: 100 nm
heater full width: 20 um
film conductivity: 1.40 W/(m K)
heat flux under heater: 5.000e+05 W/m^2
film resistance times area: 7.143e-08 m^2 K/W
temperature gradient in film: 3.571e+05 K/m
ADDED RISE, simple formula: 0.03571 K
added rise in millikelvin: 35.71 mK
rise if 10 W/m were peak power: 0.01786 K
current frequency: 1000 Hz
film heat capacity (rough): 2.70e+06 J/(m^3 K)
silicon conductivity (rough): 140 W/(m K)
silicon heat capacity (rough): 1.65e+06 J/(m^3 K)
heat penetration depth in Si: 82.2 um
substrate rise, in phase: 0.06891 K
substrate rise, out of phase: -0.01768 K
total rise with film, in phase: 0.10447 K
film share of in-phase total: 34.0 %
added rise, full solution: 0.03555 K
full solution below simple by: 0.452 %
out-of-phase part of added rise: -0.179 %
edge coefficient 14 zeta(3)/pi^3: 0.5428
edge deficit, closed form: 0.271 %
edge deficit, integral on sink: 0.271 %
deficit, no film heat storage: 0.300 %
edge deficit, 1 um heater, uniform flux: 5.43 %
2D test d/w=0.2, finite volume: 0.8916 of simple
2D test d/w=0.2, integral: 0.8915 of simple
2D test d/w=0.2, edge law: 0.8914 of simple
insulator thickness: 50 nm
insulator conductivity (rough): 1.30 W/(m K)
insulator heat capacity (rough): 1.60e+06 J/(m^3 K)
insulator relative permittivity: 3.9
added rise with insulator: 0.03545 K
that is below simple by: 0.736 %
extra boundary resistance (rough): 1.0e-08 m^2 K/W
extra rise from boundary: 0.00500 K
boundary rise over film rise: 14.0 %
film plus boundary rise: 0.04071 K
apparent conductivity: 1.228 W/(m K)
metal thickness: 100 nm
metal heat capacity (rough): 2.50e+06 J/(m^3 K)
flux share stored in metal: 0.067 %
heater length: 1.0 mm
heater resistance: 20.0 ohm
resistance coefficient (rough): 0.0030 1/K
current amplitude: 31.62 mA
voltage amplitude: 0.6325 V
added third-harmonic voltage: 33.88 uV
heater-film capacitance: 13.81 pF
its impedance at 1 kHz: 11.52 Mohm
OK
```
